# Lifetime Loss from a Ten Percent Stress Rise in Subcritical Cracking: a program that tests the result

```python
# Result under test: if lifetime varies as stress**(-20), a 10 percent higher
# stress leaves 1.1**(-20), about 15 percent, of the lifetime.
# Origin of the law: crack speed v = v0*(K/Kc)**n, K = F*stress*sqrt(pi*a),
# a = crack length, K = stress intensity, Kc = toughness, F = shape factor,
# v0 = power law extrapolated to K = Kc, s = starting K divided by Kc.
# Internal units: MPa, m, s, so K is in MPa*sqrt(m).
from fractions import Fraction
import numpy as np
from scipy.constants import k as boltzmann, e as charge
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

n = 20
toughness = 0.75
v0 = 3e-3
flaw = 10e-6
stress = 45.0
factor = 1.1
thickness = 0.5e-3
threshold = 0.25
plateau = 1e-4
hour = 3600.0


def shallow(a):
    return 1.12


def finite_panel(a):
    x = a / thickness
    return 1.12 - 0.231*x + 10.55*x**2 - 21.72*x**3 + 30.39*x**4


def intensity(a, load, shape=shallow):
    return shape(a) * load * np.sqrt(np.pi * a)


def power_speed(K, exponent=n):
    return v0 * (K / toughness)**exponent


def critical_length(load, shape=shallow):
    return brentq(lambda a: intensity(a, load, shape) - toughness,
                  flaw, 0.6 * thickness, xtol=1e-16, rtol=1e-13)


def lifetime(load, speed=power_speed, shape=shallow):
    """Time from the definition: integral of da/v, taken over ln(a)."""
    end = np.log(critical_length(load, shape) / flaw)

    def integrand(y):
        a = flaw * np.exp(y)
        return a / speed(intensity(a, load, shape))
    return quad(integrand, 0, end, epsabs=0, epsrel=1e-11, limit=300)[0]


def closed_lifetime(load, exponent=n):
    s = intensity(flaw, load) / toughness
    return (2*flaw / ((exponent-2)*v0) * s**(-exponent)
            * (1 - s**(exponent-2)))


def closed_ratio(s, exponent=n):
    p = exponent - 2
    return factor**(-exponent) * (1-(factor*s)**p) / (1-s**p)


# Plain ratio, with exact integer arithmetic as the reference
exact_ratio = float(Fraction(10, 11)**20)
K_start = intensity(flaw, stress)
s_start = K_start / toughness
life = lifetime(stress)
life_high = lifetime(factor * stress)
ratio = life_high / life
assert abs(life / closed_lifetime(stress) - 1) < 1e-8
assert abs(life_high / closed_lifetime(factor*stress) - 1) < 1e-8
assert abs(ratio / exact_ratio - 1) < 1e-6
assert round(100 * ratio) == 15

# Near the inert strength the end-point correction must show up
strength = toughness / intensity(flaw, 1.0)
near_ratio = lifetime(0.88*strength) / lifetime(0.8*strength)
assert abs(near_ratio / closed_ratio(0.8) - 1) < 1e-8
assert abs(near_ratio / exact_ratio - 1) > 0.05

# Crack length after 90 percent of life, by marching in time
march = solve_ivp(lambda t, x: power_speed(intensity(flaw*x, stress))/flaw,
                  (0, 0.9*life), [1.0], rtol=1e-10, atol=1e-12)
growth = march.y[0, -1]
assert march.success
assert abs(growth - 0.1**(-2/(n-2))) < 1e-6

# Inverse questions, answered with the integrated lifetime
half_factor = brentq(lambda f: lifetime(f*stress)/life - 0.5, 1.0, 1.1)
gain = lifetime(0.9*stress) / life
assert abs(half_factor - 2**(1/n)) < 1e-6
assert abs(gain / 0.9**(-n) - 1) < 1e-6

# Neglected effects
panel_life = lifetime(stress, shape=finite_panel)
panel_ratio = lifetime(factor*stress, shape=finite_panel) / panel_life
assert abs(panel_ratio / exact_ratio - 1) < 1e-5


def capped_speed(K):
    return 1 / (1/power_speed(K) + 1/plateau)


capped_life = lifetime(stress, capped_speed)
extra_time = capped_life - life
capped_ratio = lifetime(factor*stress, capped_speed) / capped_life
expected_extra = (critical_length(stress) - flaw) / plateau
assert abs(extra_time / expected_extra - 1) < 1e-3


def threshold_speed(K):
    return power_speed(K) - power_speed(threshold)


threshold_life = lifetime(stress, threshold_speed)
threshold_ratio = lifetime(factor*stress, threshold_speed) / threshold_life
assert K_start > threshold
assert threshold_life > life and threshold_ratio < ratio


def exponential_speed(K):
    return power_speed(K_start) * np.exp(n * (K/K_start - 1))


exp_life = lifetime(stress, exponential_speed)
exp_ratio = lifetime(factor*stress, exponential_speed) / exp_life
m = factor * n
exp_closed = np.exp(n-m) * (1/m + 1/m**2) / (1/n + 1/n**2)
assert abs(exp_ratio / exp_closed - 1) < 1e-6

other = {}
for exponent in (16, 25):
    def speed(K):
        return power_speed(K, exponent)
    other[exponent] = lifetime(factor*stress, speed) / lifetime(stress, speed)
    assert abs(other[exponent] / factor**(-exponent) - 1) < 1e-5

residual = -10.0
load = stress - residual
raised_total = factor*load + residual
residual_ratio = lifetime(raised_total) / life
assert residual_ratio < ratio

activation = 0.8
T_room, T_warm = 298.15, 308.15
warm_factor = np.exp(activation*charge/boltzmann * (1/T_room - 1/T_warm))

print("INPUTS (rough typical silicate glass, humid air)")
print(f"exponent n: {n}")
print(f"toughness Kc: {toughness:.2f} MPa sqrt(m)")
print(f"speed prefactor v0: {v0:.1e} m/s")
print(f"starting flaw: {flaw*1e6:.1f} um")
print(f"stresses: {stress:.1f} and {factor*stress:.1f} MPa")
print("PLAIN RATIO")
for p in (2, 4, 8, 16, 20):
    print(f"1.1 to the power {p}: {factor**p:.5f}")
print(f"lifetime fraction left: {exact_ratio:.5f}")
print(f"lifetime lost: {100*(1-exact_ratio):.1f} percent")
print(f"ln 1.1: {np.log(factor):.5f}")
print(f"small-change estimate exp(-2): {np.exp(-2):.4f}")
print("WORKED EXAMPLE")
print(f"starting K: {K_start:.4f} MPa sqrt(m)")
print(f"s = starting K / Kc: {s_start:.4f}")
print(f"inert strength: {strength:.1f} MPa")
print(f"starting crack speed: {power_speed(K_start):.3e} m/s")
print(f"critical length at lower stress: {critical_length(stress)*1e6:.1f} um")
print(f"lifetime at lower stress: {life/hour:.2f} h")
print(f"lifetime at higher stress: {life_high/hour:.2f} h")
print(f"ratio from integrated lifetimes: {ratio:.5f}")
print(f"crack length at 90 percent of life / start: {growth:.4f}")
print(f"stress factor that halves life: {half_factor:.4f}")
print(f"life factor for 10 percent lower stress: {gain:.2f}")
print("NEGLECTED EFFECTS")
print(f"end-point term s^18: {s_start**(n-2):.2e}")
print(f"ratio when s = 0.8, power law with no plateau: {near_ratio:.4f}")
print(f"panel thickness: {thickness*1e3:.1f} mm")
print(f"finite panel, lifetime: {panel_life/hour:.2f} h")
print(f"finite panel, ratio: {panel_ratio:.5f}")
print(f"speed plateau: {plateau:.1e} m/s")
print(f"plateau, extra lifetime: {extra_time:.2f} s")
print(f"plateau, ratio: {capped_ratio:.5f}")
print(f"threshold K: {threshold:.2f} MPa sqrt(m)")
print(f"threshold, lifetime: {threshold_life/hour:.2f} h")
print(f"threshold, ratio: {threshold_ratio:.4f}")
print(f"exponential speed law, lifetime: {exp_life/hour:.2f} h")
print(f"exponential speed law, ratio: {exp_ratio:.4f}")
for exponent, value in other.items():
    print(f"ratio for n = {exponent}: {value:.4f}")
print(f"residual stress: {residual:.1f} MPa")
print(f"load before and after: {load:.1f} and {factor*load:.1f} MPa")
print(f"total stress after load rise: {raised_total:.1f} MPa")
print(f"residual stress, ratio: {residual_ratio:.4f}")
print(f"activation energy: {activation:.1f} eV")
print(f"temperatures: {T_room:.2f} and {T_warm:.2f} K")
print(f"life divided by, if 10 K warmer at equal relative humidity: {warm_factor:.2f}")
print("all good")
```

It prints:

```
INPUTS (rough typical silicate glass, humid air)
exponent n: 20
toughness Kc: 0.75 MPa sqrt(m)
speed prefactor v0: 3.0e-03 m/s
starting flaw: 10.0 um
stresses: 45.0 and 49.5 MPa
PLAIN RATIO
1.1 to the power 2: 1.21000
1.1 to the power 4: 1.46410
1.1 to the power 8: 2.14359
1.1 to the power 16: 4.59497
1.1 to the power 20: 6.72750
lifetime fraction left: 0.14864
lifetime lost: 85.1 percent
ln 1.1: 0.09531
small-change estimate exp(-2): 0.1353
WORKED EXAMPLE
starting K: 0.2825 MPa sqrt(m)
s = starting K / Kc: 0.3767
inert strength: 119.5 MPa
starting crack speed: 9.908e-12 m/s
critical length at lower stress: 70.5 um
lifetime at lower stress: 31.15 h
lifetime at higher stress: 4.63 h
ratio from integrated lifetimes: 0.14864
crack length at 90 percent of life / start: 1.2915
stress factor that halves life: 1.0353
life factor for 10 percent lower stress: 8.23
NEGLECTED EFFECTS
end-point term s^18: 2.33e-08
ratio when s = 0.8, power law with no plateau: 0.1362
panel thickness: 0.5 mm
finite panel, lifetime: 31.17 h
finite panel, ratio: 0.14864
speed plateau: 1.0e-04 m/s
plateau, extra lifetime: 0.60 s
plateau, ratio: 0.14865
threshold K: 0.25 MPa sqrt(m)
threshold, lifetime: 32.51 h
threshold, ratio: 0.1433
exponential speed law, lifetime: 29.44 h
exponential speed law, ratio: 0.1225
ratio for n = 16: 0.2176
ratio for n = 25: 0.0923
residual stress: -10.0 MPa
load before and after: 55.0 and 60.5 MPa
total stress after load rise: 50.5 MPa
residual stress, ratio: 0.0996
activation energy: 0.8 eV
temperatures: 298.15 and 308.15 K
life divided by, if 10 K warmer at equal relative humidity: 2.75
all good
```
